QUESTION: Is second order in H_T enough for a tunnel junction of 1000 Ω?

I have an Al/Al₂O₃/Al junction with both electrodes normal, of resistance 1000 Ω at 4.2 K. To second order in the tunnelling Hamiltonian H_T, the current is

I = (4πe/ħ) Σ_kq |T_kq|² ∫dE A_L(k,E) A_R(q,E+eV) [f(E) − f(E+eV)]

Here k and q run over the states of one spin, and each spectral function A integrates to 1 over energy. For a constant T this gives

1/R = 4πe²|T|² N_L N_R/ħ

with N_L and N_R the densities of states per spin at the Fermi level.

My resistance lies below h/2e² = 12.9 kΩ, so the conductance exceeds that of one perfectly open channel. Does this mean that tunnelling is strong and second order fails? Where does the assumption enter, and what is the next term?

ANSWER

A resistance below h/2e² does not by itself make tunnelling strong. The first correction to the conductance is

δG/G = −g/(2P), with g = (h/2e²)/R

where P is the effective number of channels that share the current. Your resistance fixes g = 12.9. It does not fix P, and neither does the second-order formula, because P depends on the phases of T_kq while that formula contains the moduli.

1. Where the assumption enters

Conventions: e > 0, E is measured from the left Fermi level, and the right Fermi level lies eV lower. The same state therefore has energy E + eV when measured from the right Fermi level. I counts electrons going from left to right, times e.

Take H_T as the perturbation. The golden rule gives the rate from left to right, per spin, as

(2π/ħ) Σ_kq |T_kq|² ∫dE A_L f(E) A_R [1 − f(E+eV)]

The factor A_L f describes removing an electron on the left, and A_R (1 − f) describes adding one on the right. Subtract the reverse rate. The products of two Fermi functions cancel and leave f(E) − f(E+eV). Multiplying by e and by 2 for spin gives your formula.

The assumption sits in the product A_L A_R. Both spectral functions belong to electrodes with H_T switched off, and the amplitude for crossing is a single factor T_kq. Paths that cross, return and cross again are left out. They start from the same state and end in the same state as the direct path, so their amplitudes have to be added before squaring.

2. Keeping the repeated crossings

To sum these paths I use the following model.

- Electrons are independent, so A_L(k,E) = δ(E − ε_k), and likewise on the right.
- Each electrode has M channels per spin, with densities of states ν_L and ν_R per channel. Hence N_L = Mν_L and N_R = Mν_R.
- T_kq depends on the channel labels: T_ba takes left channel a to right channel b.
- Densities and couplings are constant over the energies in play, and the real part of the local propagator vanishes: Σ_k 1/(E − ε_k + i0) = −iπν_L in each left channel, and −iπν_R in each right one.

Define the dimensionless matrix

W_ba = π√(ν_L ν_R) T_ba

The full amplitude t obeys t = H_T + H_T g₀ t, where g₀ is the propagator without tunnelling. Each additional round trip supplies two couplings and two propagators. The propagators contribute (−iπν_L)(−iπν_R) = −π²ν_Lν_R, so each round trip multiplies the amplitude by −W†W. The left-to-right block is therefore

π√(ν_L ν_R) t = W − W W†W + W (W†W)² − … = W (1 + W†W)⁻¹

The closed form solves the equation for t even where the series diverges.

Put t in place of T in the golden rule. The electrons leaving the left at energy E, per spin and per unit energy and time, number

(2π/ħ) ν_L ν_R Σ_ab |t_ba|² = (1/h) Σ_n τ_n

with

τ_n = 4x_n/(1 + x_n)²

where the x_n ≥ 0 are the eigenvalues of W†W. Scattering states arriving from the left are filled with f(E), and those from the right with f(E+eV). Both directions have the same total transmission, so the net current is

I = (2e/h) Σ_n τ_n ∫dE [f(E) − f(E+eV)]

The integral equals eV at any temperature, which gives

G = (2e²/h) Σ_n 4x_n/(1 + x_n)²

A chain gives an independent check of τ_n. Join two half-infinite chains of hopping −t₀ by a bond −T₀ and work at the band centre, where the wave advances by a phase π/2 per site. With s = T₀/t₀, incident amplitude 1, reflected amplitude r and transmitted amplitude d, the equations at the two end sites are

−i + ir + isd = 0
s(1 + r) − d = 0

They give d = 2s/(1 + s²). The propagator at the end of a half chain obeys g_s = 1/(E − t₀²g_s), so at E = 0 it is −i/t₀. Hence πν = 1/t₀ and x = s², and d² = 4x/(1 + x)² as above.

3. The first correction

Expand in x_n:

τ_n = 4x_n − 8x_n² + …

With X = Σ_n x_n, the first term gives

G₂ = (2e²/h) 4X

For a constant modulus |T|, X = π²ν_Lν_R M²|T|² = π²N_LN_R|T|². This reproduces G₂ = 4πe²|T|²N_LN_R/ħ, your formula.

The second term gives

G = G₂ [1 − 2 Σ_n x_n²/X]

Define the effective number of channels

P = (Σ_n x_n)² / Σ_n x_n²

It is 1 if a single x_n differs from zero, and M if all are equal. Since x_n ≥ 0, P is at least 1, and the Cauchy-Schwarz inequality keeps it at or below M. With g₂ = 4X,

G = G₂ [1 − g₂/(2P)]

To this order g₂ may be replaced by the g of the measured resistance.

Written for the resistance, with R₂ = 1/G₂, the same result is

R = R₂ + h/(4e²P)

So the first correction acts like a series resistance. At fixed P it does not depend on how strong the coupling is.

4. "Constant T" leaves the correction open

The second-order current depends on |T_ba|². Take all moduli equal, so that G₂ is fixed, and vary the phases.

(a) Fourier phases, T_ba = |T| exp(2πi ab/M). Different columns of W are orthogonal. All x_n equal X/M, and P = M.

(b) Independent random phases. Write |W_ba| = w, so X = M²w². The trace of (W†W)² is Σ_n x_n². Its M diagonal terms contribute M²w⁴ each. Each of the M(M − 1) off-diagonal terms is w⁴ times the squared modulus of a sum of M random unit phasors, whose mean is M. Therefore

⟨Σ_n x_n²⟩ = w⁴ [M³ + M²(M − 1)] = w⁴ M²(2M − 1)

Defining P with this mean gives P = M²/(2M − 1). The mean correction is that of case (a) times 2 − 1/M.

(c) Equal phases, T_ba = T. Every column of W is the same. One eigenvalue equals X, the others vanish, and P = 1.

Case (c) is the literal reading of "constant T". It couples one combination of left channels to one combination of right channels. Its conductance is bounded, because

1 − 4x/(1 + x)² = [(1 − x)/(1 + x)]² ≥ 0

No coupling strength brings its resistance below h/2e². Within this model, your 1000 Ω rules out case (c). The "constant T" of the second-order formula must then stand for a constant |T|², with phases that spread the current over more than one channel.

5. Size in your junction

The resistance gives g = 12.9 and, to second order in H_T, X = g/4 = 3.23. For P we need the number of channels, which takes a model of the junction. I assume a square junction of side 100 nm and free electrons with an assumed Fermi wave number k_F = 17 nm⁻¹ on both sides. Transverse states have density (area)/(4π²) in the plane of transverse wave vectors, and they fill a disc of radius k_F, so

M = k_F² (area)/(4π) = 2.30 × 10⁵

per spin. The results are those of this model:

(a) Fourier phases: δG/G = −2.81 × 10⁻⁵, equivalent to a series resistance of 0.0281 Ω.

(b) Random phases: mean δG/G = −5.61 × 10⁻⁵, equivalent to 0.0561 Ω.

(c) Equal phases: the formal first correction is −6.45. Its magnitude exceeds 1, and since x = X exceeds 1 the expansion diverges. The closed form has to be used instead. A coupling for which second order predicts 1000 Ω gives R = R₂(1 + X)² = 17.9 kΩ.

Cases (a) and (b) have the same low resistance as your junction with a mean transmission per channel of g/M = 5.61 × 10⁻⁵. Many weak channels in parallel conduct well while each stays in the range of second order.

The estimate can be turned round. Suppose you want the correction to stay below 1 percent. The condition is

P > g/(2 × allowed fraction) = 645

If the current crosses uniformly through one thin spot, with the same k_F and channel counting, this P corresponds to a spot of 28.1 nm², a square of side 5.30 nm. Concentrating the whole current in a smaller spot makes the correction larger than that limit, at unchanged total resistance.

6. What happens to the spectrum in dI/dV

With constant densities the correction rescales the whole current and temperature drops out. Temperature returns when the right electrode has structure in its density of states. Let ν_R depend on the energy E′ measured from the right Fermi level, and keep the left density constant. Consider equal channels as in case (a), with the same ν_R(E′) in each.

The right propagator now has a real part ρ(E′):

g_R = ρ − iπν_R, g_L = −iπν_L

Let θ² be the common eigenvalue of T†T. The factor from repeated crossings is 1/|1 − θ²g_Lg_R|², and to first order in θ² it equals

1 + 2θ² Re(g_Lg_R) = 1 − 2π²θ²ν_Lν_R(E′)

The real part ρ drops out at this order, since it multiplies the imaginary g_L. With x(E′) = π²θ²ν_Lν_R(E′),

dI/dV = (2e²/h) M ∫dE′ 4x(E′) [1 − 2x(E′)] [−f′(E′ − eV)]

The second-order statement is the one without the square bracket 1 − 2x: dI/dV is the density of states smeared by −f′. This kernel is proportional to 1/cosh²[(E′ − eV)/2kT]. Its full width at half maximum is 4 arcosh(√2) kT = 3.53 kT, or 1.28 meV at 4.2 K.

Now write x(E′) = x₀[1 + η(E′)] with a small feature η. To first order in η and in x₀, the conductance relative to the featureless one is

1 + (1 − 2x₀) η̄(eV)

where η̄ is η smeared by −f′. Repeated crossings shrink the feature by the fraction 2x₀. At this order they leave its smeared shape unchanged. For case (a) in the model junction, 2x₀ = 2.81 × 10⁻⁵, the same fraction by which the conductance falls.

7. A way to bound P from noise

Since the resistance does not determine P, a second quantity is needed. For independent electrons with energy-independent τ_n and e|V| ≫ kT, the shot noise is 2eI F with

F = Σ_n τ_n(1 − τ_n) / Σ_n τ_n

To first order in x_n,

1 − F = 4 Σ_n x_n²/X = g/P

Comparison with section 3 gives

δG/G = −(1 − F)/2

Under these premises, the shortfall of the noise from 2eI is twice the fractional correction to the conductance. At 4.2 K the voltage has to be large against kT/e = 0.362 mV, while staying in the range where the τ_n are constant. A correction of 1 percent would show as F = 0.980.

So second order in H_T requires small x_n in the channels that carry the current. The comparison of R with h/2e² gives the sum of the transmissions τ_n, which does not fix the individual x_n. In the model junction with current spread over its area, as in (a) or (b), the second-order result holds up to the small corrections listed in section 5.